# Why GaAs(001) prefers beta2(2x4) to beta(2x4): a Madelung model

Put formal point charges on two candidate structures of the arsenic-rich GaAs(001) surface, and their unscreened Coulomb energies per (2x4) cell are $-0.83$ eV for $\beta$(2x4) and $-8.19$ eV for $\beta2$(2x4). Yet the two cells carry the same set of charges. Both obey electron counting, and both have the same numbers of dimers and broken bonds. The 7.36 eV between them must come from where the charges sit.

This electrostatic argument can be worked out almost entirely by hand, which shows both why the sign comes out as it does and how far the size can be trusted.

**The two surfaces and their charges**

Let $a=0.565$ nm be the cubic lattice constant and $d=a/\sqrt2=0.3995$ nm the surface lattice constant. The $x$ axis runs along the dimer bonds, with period $L_x=2d$, and $y$ runs across the dimer rows, with period $L_y=4d$. Atomic layers are $a/4=\sqrt2\,d/4$ apart.

In the unreconstructed crystal the top As rows lie at $y=0,1,2,3$ (in units of $d$). Each top As atom bonds down to Ga atoms at $y\pm\tfrac12$. Each Ga atom bonds down, along $x$, to third-layer As atoms at its own $y$. Every row has two atoms per cell.

- For $\beta$, remove the As row at $y=3$. The Ga rows at 2.5 and 3.5 each lose one bond per atom. The As atoms left at 0, 1 and 2 pair into dimers.
- For $\beta2$, remove also the As row at 2 and the Ga row at 2.5. The threefold Ga rows are now at 1.5 and 3.5. The third-layer As atoms at 2.5 have lost both upward bonds and form a dimer at the bottom of the trench.

Each cell therefore has three As dimers and four threefold Ga atoms. The $\beta$ cell holds two more Ga and two more As atoms. In equilibrium with bulk GaAs, $\mu_{\rm Ga}+\mu_{\rm As}$ equals the bulk energy per formula unit, so these pairs are accounted for at a fixed price. The difference in surface energy does not depend on how As-rich the surroundings are. "Equal stoichiometry" holds in this sense.

In a bulk bond As supplies $5/4$ electron and Ga $3/4$, so a fourfold atom counts as neutral. At the surface the As lone pairs are full and the Ga dangling bonds empty. A dimer As atom has two back bonds, half of a two-electron dimer bond and a lone pair, and a threefold Ga atom has three bonds:

$$q_{\rm As}=5-2\cdot\tfrac54-1-2=-\tfrac12,\qquad q_{\rm Ga}=3-3\cdot\tfrac34=+\tfrac34 .$$

These are charges in units of $e$, measured relative to the bulk atoms. A dimer row carries $-1$ per cell and a threefold Ga row $+\tfrac32$, so both cells are neutral: $3(-1)+2(\tfrac32)=0$. An energy that depends on the numbers of dimers and threefold atoms alone cannot separate the structures. The order of the rows can:

$$\beta:\; -\,-\,-\,+\,+\qquad\qquad \beta2:\; -\,-\,+\,-\,+$$

**The energy of two rows**

The energy per cell is half the sum of $q_iq_j/r$ between the charges of one cell and all others, without self-terms. The energy unit is $u=e^2/(4\pi\varepsilon_0 d)=3.604$ eV. Neutral cells at distance $R$ interact at most as dipoles, as $R^{-3}$, while the number of cells grows as $R\,dR$, so the sum over whole cells converges. The opening energies were summed this way, with a smooth cutoff extrapolated to infinite radius. Dimer atoms were placed 0.25 nm apart at ideal heights.

For the difference there is a more instructive form. Take unit charges spaced $L_x$ apart along $x$, and let $\rho$ be the distance from this line. Their density along $x$ is $L_x^{-1}\sum_n e^{ik_nx}$ with $k_n=2\pi n/L_x$. The term $n=0$ is a uniform line, with potential $-(2/L_x)\ln\rho$ plus a constant. For the others, $\int dx\,e^{ikx}/\sqrt{x^2+\rho^2}=2K_0(|k|\rho)$. Joining $\pm n$ gives

$$\phi=-\frac{2}{L_x}\ln\rho+\frac{4}{L_x}\sum_{n\ge1}K_0(k_n\rho)\cos k_nx+\text{const}.$$

Now add the images of the line at $\Delta y+mL_y$. With $w=\Delta y+i\Delta z$, the distances are $|w+mL_y|$, and the factors for $m$ and $-m$ multiply to $m^2L_y^2\,|1-w^2/(mL_y)^2|$. By Euler's product $\sin\pi z=\pi z\prod_{m\ge1}(1-z^2/m^2)$, the product over all $m$ is proportional to $|\sin(\pi w/L_y)|$; the factors independent of $w$ only change the additive constant in the potential. Writing $s=\pi\Delta y/L_y$ and $t=\pi\Delta z/L_y$,

$$4|\sin(s+it)|^2=4(\sin^2 s+\sinh^2 t)=2\cosh2t-2\cos2s .$$

The logarithmic part of the energy of two rows with charges $Q,Q'$ per cell is therefore, using $L_x=2d$ and $L_y=4d$,

$$E=-\frac u2\,QQ'\ln F,\qquad F=2\cosh\frac{\pi\Delta z}{2d}-2\cos\frac{\pi\Delta y}{2d}.$$

Two things drop out of the difference between the structures. The energy within a row is the same, because the rows are built alike. The additive constant multiplies the sum of $QQ'$ over row pairs, which is also the same.

The Bessel terms describe the graininess of the rows and decay exponentially with distance. They matter little here: with them the difference is $-2.042\,u$, without them $-2.019\,u$.

**Where the energy comes from**

The pairs fall into three kinds. The sum of $QQ'$ within each kind is the same for both structures, so each contribution to $\Delta E=E(\beta2)-E(\beta)$ is free of the arbitrary constant.

*Ga with Ga.* The two positive rows are $d$ apart in $\beta$, where $F=2$, and $2d$ apart in $\beta2$, where $F=4$:

$$\Delta E_{++}=-\tfrac12\left(\tfrac32\right)^2u\ln\tfrac42=-0.780\,u=-2.81\ \text{eV}.$$

*Dimer with dimer.* In $\beta$ the separations are $d$, $d$ and $2d$, and the product of the $F$ values is $2\cdot2\cdot4=16$. In $\beta2$ the top pair keeps $F=2$. The trench dimer is two layers lower and at lateral distances $1.5d$ and $2.5d$, which are equivalent under the period $4d$. Both give $F=2\cosh(1.111)+\sqrt2=4.780$. Hence

$$\Delta E_{--}=-\tfrac12u\ln\frac{2(4.780)^2}{16}=-0.525\,u=-1.89\ \text{eV}.$$

*Ga with dimer.* In both structures each Ga row has one dimer row at lateral distance $0.5d$ and one at $1.5d$, or its equivalent, all one layer away. Only the third dimer row differs. In $\beta$ it is another at $1.5d$ or its equivalent, with $F=2\cosh(0.555)+\sqrt2=3.731$. In $\beta2$ it is the trench dimer at distance $d$, with $F=2\cosh(0.555)=2.316$. For two Ga rows and $QQ'=-\tfrac32$,

$$\Delta E_{+-}=2\cdot\tfrac34\,u\ln\frac{2.316}{3.731}=-0.715\,u=-2.58\ \text{eV}.$$

All three have the same sign. Moving a negative row between the two positive ones separates the positive rows, thins out the crowd of negative rows and brings opposite charges closer.

Is it the lateral order or the heights of the rows that matter? Set all heights equal. The Ga-Ga term is unchanged. In the other two, $\cosh$ becomes 1, so 4.780 and 3.731 both become $2+\sqrt2=3.414$, and 2.316 becomes 2:

$$\Delta E_{\rm flat}=u\left[-0.780-\tfrac12\ln\frac{2(3.414)^2}{16}+\tfrac32\ln\frac{2}{3.414}\right]=-1.770\,u .$$

This is 88% of the logarithmic result, so lateral order dominates. The heights add the rest, about $-0.25\,u$. They make the dimer-dimer term more negative by $0.34\,u$, because the trench dimer is farther from the top dimers, and the Ga-dimer term less negative by $0.09\,u$. The split depends on which step is taken first. Keeping the lateral order of $\beta$ and lowering one dimer row by two layers gains $0.42\,u$ (row at $y=0$) or $0.54\,u$ (row at $y=1$), a fifth to a quarter of the difference. Lateral order is the larger part either way.

**Screening**

The crystal reduces these energies. Treat it as a half-space of permittivity $\varepsilon$ with a charge $q$ just inside. The potential inside is that of $q/\varepsilon$ plus an image $kq/\varepsilon$ at the mirror position; outside it is that of a charge $\tau q$ at the true position. Continuity of the potential at the boundary requires $(1+k)/\varepsilon=\tau$, and continuity of the normal displacement requires $1-k=\tau$. Therefore

$$k=\frac{\varepsilon-1}{\varepsilon+1},\qquad \tau=\frac{2}{\varepsilon+1}.$$

When the charges lie at the boundary, charge and image coincide and every interaction between different charges is multiplied by $(1+k)/\varepsilon=2/(\varepsilon+1)$. With a static $\varepsilon=13$ the factor is $1/7$. As a shortcut, apply it to the full unscreened difference, although those charges lie on three different heights:

$$\Delta E=\frac{-7.36\ \text{eV}}{7}=-1.05\ \text{eV per (2x4) cell}=-0.13\ \text{eV per (1x1)}.$$

The shortcut overstates the cases it stands for. Strictly coplanar charges give $-0.92$ eV, and charges at their real depths, with the boundary at the top As layer and no self-images, give $-0.80$ eV. Each charge also interacts with its own image, which the simple factor omits. Summing all images with the boundary 0.071 nm above the top As layer gives $-0.86$ eV; at 0.141 nm it gives $-0.72$ eV. For a boundary far above, the images of a neutral, periodic layer cancel and $-7.36/13=-0.57$ eV remains. A continuum boundary on the scale of one atomic layer is itself a crude idea. The self-image energy of a point charge diverges as the boundary approaches it, and $\beta$ has six top As atoms against four, so the image sum has no finite limit there: at 0.02 nm it already gives $-1.33$ eV. The spread shows how sensitive the result is to the position of the boundary; it is neither a bound nor an error bar for the screening as a whole.

**What the point charges leave out**

Charge does not sit on nuclei. As a trial, move the lone-pair charge ($-\tfrac34$ per As) 0.05 nm upward, put the remaining $+\tfrac14$ per As at the dimer-bond centre, and shift the Ga charge 0.05 nm along its missing bond. The unscreened difference grows from $-7.36$ to $-10.15$ eV. Lowering the threefold Ga atoms by 0.03 nm instead gives $-7.87$ eV. The size is sensitive to such details; the sign survives these changes.

Strain could also favour one structure. A Keating model estimates it, with energy

$$U=\sum_{\rm bonds}\frac{3\alpha}{8r_0^2}(r^2-r_0^2)^2+\sum_{\rm angles}\frac{3\beta_K}{8r_0r_0'}\left(\mathbf r\cdot\mathbf r'+\frac{r_0r_0'}{3}\right)^2 .$$

Here $r_0$ is the natural bond length, 0.25 nm for dimers and $\sqrt3a/4$ otherwise, and rough GaAs constants are $\alpha=41$ and $\beta_K=9$ N/m. Minimizing $U$ for a ten-layer slab with its two lowest layers fixed gives 1.405 eV per cell for $\beta$ and 1.443 eV for $\beta2$. The cost of 0.04 eV is small beside the screened gain. At the relaxed positions the unscreened Madelung difference is $-7.05$ eV. This model keeps tetrahedral natural angles at the threefold Ga and dimer As atoms, that is, it contains no rehybridization. A natural angle of 120° at the Ga leaves the cost at 0.04 eV; one of 95° at the dimer As raises it to about 0.09 eV.

Another serious simplification is the formal charge. If all charges shrink by a factor $f$, the gain shrinks by $f^2$. Half the formal charges leave $1.05/4=0.26$ eV per cell. Starting from 1.05 eV, the gain falls to the elastic cost of 0.04 eV at $f=0.19$ (for a gain of 0.57 eV and a cost of 0.09 eV this becomes about 0.4), and to $k_BT=0.069$ eV at 800 K at $f=0.26$. That thermal energy is a scale for local disorder, not a criterion for which phase is stable, which would need the entropy of both surfaces.

**Beside the real surface**

The lattice constant, permittivity and temperature used here are rough but typical values for GaAs under molecular-beam epitaxy, where $\beta2$(2x4) is the accepted structure over a range of As-rich conditions. The model agrees with that preference over $\beta$. Its $-0.13$ eV per (1x1) should not be read as a surface energy: real charges are spread out and smaller than formal ones, and halving them alone brings the figure to about $-0.03$ eV.

Nor does the argument rank $\beta2$ against reconstructions with a different composition or bond census. There the chemical potential and the bond energies no longer cancel. It is because they cancel between $\beta$ and $\beta2$ that the arrangement of charge can decide.

Numbers in the example were calculated in double precision.
